# How far a terahertz gate signal penetrates an overdamped channel

A 1 THz voltage applied between the source and the gate of a long transistor channel, with mobility 300 cm²/Vs and overdrive 0.3 V, falls by a factor $e$ in amplitude over about 50 nm. The length is

$$L=\sqrt{\frac{2\mu U_0}{\omega}}=\sqrt{\frac{\mu U_0}{\pi f}},\qquad \omega=2\pi f ,$$

where $\mu$ is the mobility, $U_0$ the overdrive (the gate-to-channel voltage above threshold) and $f$ the ordinary frequency. The formula holds for a signal small compared with $U_0$ and for $\omega\tau\ll1$, where $\tau=m\mu/e$ is the momentum relaxation time. The motion is then overdamped: friction, not inertia, sets the electron velocity.

## Back of the envelope

The channel is a resistive sheet facing a metal gate. Let $C$ be the gate capacitance per area. The mobile charge per area is $CU_0$, so the sheet conductance is $\sigma=\mu CU_0$. A piece of length $x$ and width $W$ has

$$R=\frac{x}{\sigma W},\qquad C_{\rm tot}=CxW .$$

The signal reaches the end of this piece if the capacitance can be charged through the resistance within about $1/\omega$. The limiting length follows from $\omega RC_{\rm tot}=1$:

$$\frac{\omega Cx^2}{\mu CU_0}=1\quad\Rightarrow\quad x=\sqrt{\frac{\mu U_0}{\omega}} .$$

The width and the capacitance cancel. A thinner oxide stores more charge per volt, but it also makes the sheet more conducting in the same proportion when $\mu$ and $U_0$ are held fixed.

With $\mu U_0=300\times0.3=90$ cm²/s and $\omega=6.28\times10^{12}$ s⁻¹, this gives $x=37.8$ nm. The scale is settled; the numerical factor needs the wave itself.

## The channel equation

Take $x=0$ at the source. Let $U(x,t)$ be the local gate-to-channel voltage above threshold. Three assumptions enter:

1. The electron density follows the local voltage, $n=CU/e$. This requires $U$ to vary slowly over the oxide thickness.
2. The gate is an equipotential, so the lateral field is $E=-\partial V_{\rm ch}/\partial x=+\partial U/\partial x$. The sign changes because $U$ falls when the channel potential $V_{\rm ch}$ rises.
3. Electrons drift with velocity $v=-\mu E=-\mu\,\partial U/\partial x$.

Conservation of electrons, $\partial n/\partial t+\partial(nv)/\partial x=0$, becomes after division by $C/e$

$$\frac{\partial U}{\partial t}=\mu\frac{\partial}{\partial x}\left(U\frac{\partial U}{\partial x}\right).$$

Now write $U=U_0+u$ with uniform $U_0$, so that no dc current flows. The bracket is $U_0\,\partial u/\partial x+u\,\partial u/\partial x$. For $|u|\ll U_0$ the second term is negligible, and

$$\frac{\partial u}{\partial t}=D\frac{\partial^2u}{\partial x^2},\qquad D=\mu U_0 .$$

The voltage diffuses. This $D$ describes drift in the field of the displaced charge; thermal diffusion of the carriers is a separate, smaller effect treated below.

## The decay length

Let the source impose $u(0,t)=u_a\cos\omega t$, and try $u={\rm Re}\,[u_ae^{ikx-i\omega t}]$. The time derivative gives $-i\omega$ and the second space derivative gives $-k^2$, so

$$k^2=\frac{i\omega}{D}.$$

Since $(1+i)^2=2i$, the roots are $k=\pm(1+i)\sqrt{\omega/2D}$. In a long channel the signal must decay away from the source, which requires ${\rm Im}\,k>0$ and selects the upper sign:

$$k=\frac{1+i}{L},\qquad L=\sqrt{\frac{2D}{\omega}},\qquad u=u_ae^{-x/L}\cos\left(\omega t-\frac{x}{L}\right).$$

The same length governs decay and phase: at $x=L$ the amplitude is down by $e$ and the oscillation lags by one radian. For the example,

$$L=\sqrt{\frac{2\times90\ {\rm cm^2/s}}{6.28\times10^{12}\ {\rm s^{-1}}}}=53.5\ {\rm nm}.$$

The amplitude ratio is 0.39 at 50 nm, 0.15 at 100 nm and 0.02 at 200 nm.

## Comparing the two estimates

The RC argument gave $\sqrt{D/\omega}=L/\sqrt2$. This is $1/|k|$, because $|k|=\sqrt2/L$. The charging argument finds the size of the complex wave number, while the decay is set by its imaginary part alone, which is smaller by $\sqrt2$.

Two other choices change the quoted number. Quantities proportional to the squared amplitude decay over $L/2=26.8$ nm. And if $10^{12}$ s⁻¹ were the angular frequency instead of $f$, the length would be 134 nm. "Roughly 50 nm" is therefore the amplitude length at $f=1$ THz.

## A channel no longer than L

In a short channel the wave reaches the drain and is reflected. Suppose the drain is open for the ac signal, so that no ac current flows at $x=L_c$ and $\partial u/\partial x=0$ there. The combination of $e^{ikx}$ and $e^{-ikx}$ that satisfies this and equals $u_a$ at the source is

$$u(x)=u_a\frac{\cos k(L_c-x)}{\cos kL_c}.$$

At the drain the numerator is one. With $a=L_c/L$ and $kL_c=(1+i)a$,

$$\cos[(1+i)a]=\cos a\cosh a-i\sin a\sinh a .$$

Its squared modulus is $\cos^2a\cosh^2a+\sin^2a\sinh^2a$. Replacing $\cosh^2a$ by $1+\sinh^2a$ and using $\cos^2a+\sin^2a=1$ reduces this to $\cos^2a+\sinh^2a$. Hence

$$\left|\frac{u(L_c)}{u_a}\right|=\frac{1}{\sqrt{\cos^2a+\sinh^2a}} .$$

For large $a$ this tends to $2e^{-a}$: the reflected wave doubles the small incident one. For small $a$ it tends to one. Without inertia, a 50 nm channel has $a=0.93$ and a ratio of 0.81, against 0.39 at the same distance in a long channel. A penetration length of 50 nm thus does not mean that the signal has nearly vanished at the end of a 50 nm device. With an ac-shorted drain the boundary condition is instead $u(L_c)=0$, and the profile is different.

## What the penetration region does

The term dropped in the linearization produces a dc voltage. Since $U\,\partial U/\partial x=\tfrac12\,\partial U^2/\partial x$, the average electron flow over a period is proportional to $\partial\langle U^2\rangle/\partial x$. If the drain carries no current, this average flow vanishes in the periodic state, and $\langle U^2\rangle$ is uniform along the channel.

At the source, where the dc overdrive is held at $U_0$, $\langle U^2\rangle=U_0^2+u_a^2/2$. Far away the oscillation has died out and $U$ is constant, so

$$\Delta U=\sqrt{U_0^2+\frac{u_a^2}{2}}-U_0\simeq\frac{u_a^2}{4U_0}.$$

At intermediate $x$, let the average voltage be $U_0+\delta(x)$. To second order in $u_a$, uniformity of $\langle U^2\rangle$ reads

$$2U_0\delta+\frac{u_a^2}{2}e^{-2x/L}=\frac{u_a^2}{2}
\quad\Rightarrow\quad \delta(x)=\frac{u_a^2}{4U_0}\left(1-e^{-2x/L}\right).$$

The dc voltage builds up over $L/2$, which gives the 26.8 nm a direct meaning.

For $u_a=30$ mV the square-root formula gives $\Delta U=0.749$ mV. The full nonlinear channel equation was also stepped in time by finite differences, for a 270 nm channel with a closed far end, over 30 periods. It gave 0.749 mV at the far end and a decay length of 53.5 nm for the oscillation at the drive frequency; the converged periodic solution gives 53.4 nm, 0.1 nm below the linear value. These dc values hold for the friction-only equation: inertia raises them, as noted below, and the Fermi-level shift of the diffusion section alone lowers them to 0.67 mV. At one tenth of the overdrive, nonlinearity does not visibly change the estimate.

## Inertia

The small-signal equation of motion is

$$m\frac{\partial v}{\partial t}=-e\frac{\partial u}{\partial x}-\frac{mv}{\tau}.$$

For time dependence $e^{-i\omega t}$ and $\mu=e\tau/m$ it gives

$$v=-\frac{\mu}{1-i\omega\tau}\frac{\partial u}{\partial x}.$$

The mobility is replaced by $\mu/(1-i\omega\tau)$. With $y=\omega\tau$ and $\omega/D=2/L^2$,

$$k^2=\frac{i\omega(1-iy)}{D}=\frac{2}{L^2}(y+i).$$

Write $k=p+iq$. The real part gives $p^2-q^2=2y/L^2$, and the modulus gives $p^2+q^2=2\sqrt{1+y^2}/L^2$. Half their difference is $q^2$, so the decay length $1/q$ is

$$L_{\rm in}=\frac{L}{\sqrt{\sqrt{1+y^2}-y}} .$$

For small $y$ this is $L(1+y/2)$. An in-plane mass of 0.19 electron masses gives $\tau=32.4$ fs and $y=0.204$, hence $L_{\rm in}=59.2$ nm. The channel is overdamped, but not extremely so, and inertia lengthens the penetration by about 11%. Other results move more. The end ratio of the open 50 nm channel rises from 0.81 to 0.93. The dc voltage of a long channel at 30 mV drive rises from 0.75 mV to 0.90 mV, a factor $1+y/\sqrt{1+y^2}$, and to 1.05 mV, a factor $1+2y/\sqrt{1+y^2}$, when the convective term $v\,\partial v/\partial x$ of a fluid model is kept.

The opposite limit, $y\gg1$, shows where the estimate fails altogether. There $\sqrt{1+y^2}-y\simeq1/(2y)$, so

$$L_{\rm in}\simeq L\sqrt{2\omega\tau}=2\sqrt{D\tau}=2s\tau,\qquad s=\sqrt{\frac{eU_0}{m}},$$

where the last step uses $D\tau=eU_0\tau^2/m$. The signal is now a plasma wave of speed $s$ whose amplitude decays in a time $2\tau$. Within this model its range no longer depends on frequency.

## Gate distance and carrier diffusion

The relation $n=CU/e$ neglects field lines that run sideways. Let the oxide have thickness $d$, and treat the silicon below the sheet as a thick dielectric. A potential $\varphi e^{ikx}$ in the sheet varies as $\sinh k(d-z)/\sinh kd$ in the oxide and as $e^{kz}$ in the silicon ($z<0$, ${\rm Re}\,k>0$). The sheet charge is the jump in electric displacement, proportional to $\epsilon_{\rm ox}k\coth kd+\epsilon_{\rm si}k$. Relative to its long-wave value $\epsilon_{\rm ox}/d$, the capacitance is multiplied by

$$r(k)=kd\coth kd+\frac{\epsilon_{\rm si}}{\epsilon_{\rm ox}}kd\simeq1+\frac{\epsilon_{\rm si}}{\epsilon_{\rm ox}}kd .$$

This ratio is the same in Gaussian and SI units. A given charge now produces a smaller voltage, so $D$ becomes $D/r$ and $k\simeq(1+i)\sqrt r/L$. Expanding the root,

$$k\simeq\frac{1+i}{L}\left[1+\frac{\epsilon_{\rm si}}{2\epsilon_{\rm ox}}\frac{(1+i)d}{L}\right],\qquad
{\rm Im}\,k\simeq\frac1L\left(1+\frac{\epsilon_{\rm si}}{\epsilon_{\rm ox}}\frac dL\right),$$

because $(1+i)^2=2i$. For $d=2$ nm and permittivities 11.7 and 3.9 the correction is $3\times2/53.5=0.11$. Solving with the full $r(k)$ by iteration gives 48.0 nm. This is the root of the dispersion relation, not the whole profile. For real wave numbers the silicon term is proportional to $|k|$, so the source also reaches the channel by fringing fields through the silicon, and the profile depends on the contact geometry. That profile is not computed here.

Carrier diffusion acts the other way. Electrons respond to the gradient of $u+\delta E_F/e$, where $E_F$ is measured from the subband edge. A density change $\delta n$ shifts it by $\delta E_F=\delta n/(dn/dE_F)$, so

$$\frac{\delta E_F}{e}=U_d\frac{\delta n}{n},\qquad U_d=\frac{n}{e\,dn/dE_F}.$$

With local gate control $\delta n/n=u/U_0$, and the driving voltage is $u(1+U_d/U_0)$. Therefore $D=\mu(U_0+U_d)$, with $U_0$ defined by the charge, $U_0=en/C$.

For one subband with two valleys and two spins, $n=gk_BT\ln(1+e^\eta)$, where $g=2m/\pi\hbar^2$ and $\eta=E_F/k_BT$. Differentiation gives $dn/dE_F=g/(1+e^{-\eta})$, and

$$U_d=\frac{k_BT}{e}(1+e^{-\eta})\ln(1+e^\eta).$$

Here $n=3.2\times10^{12}$ cm⁻². At 300 K this puts $E_F$ 4.7 meV above the subband edge and gives $U_d=37$ mV. Diffusion alone raises $L$ to 56.8 nm. This takes the electrons to stay at the lattice temperature, which needs an energy relaxation time $\tau_E\ll1/\omega=0.16$ ps. With an energy-independent $\tau$, $\tau_E$ of 0.1 to 0.3 ps makes $U_d$ complex and gives 56 to 57 nm, and no energy relaxation at all gives $U_d\approx69$ mV and 59 nm. These numbers are for one rigid subband in a sheet of zero thickness on a (100) surface. In a real layer some of the electrons sit in the other four valleys, which changes $E_F$ and $U_d$. The electrons also lie somewhat below the interface and the subband edges move with $n$; if $d$ is the physical oxide thickness, this makes the extra voltage larger than $U_d$ and lengthens $L$ further. Neither effect is computed here. The sum of $U_0$ and the extra voltage is $n\,dV_g/dn$, the overdrive measured from a threshold extrapolated along the charge curve, so an overdrive defined that way already contains the correction.

To combine the three effects, note that a relative density change $\nu=\delta n/n$ now produces the driving voltage $(U_0/r+U_d)\nu$. Conservation, $-i\omega\nu+ikv=0$, with the inertial mobility yields

$$\mu k^2\left[\frac{U_0}{r(k)}+U_d\right]=i\omega(1-i\omega\tau).$$

Its iterative solution gives a decay length of 56.8 nm. The last digit belongs to this fluid closure: a Boltzmann treatment with an energy-independent $\tau$ gives 56 to 57 nm for $\tau_E$ up to 0.3 ps and 60 nm without energy relaxation. The agreement with the diffusion-only value is partly accidental. The 11% lengthening by inertia and the 10% shortening by the gate distance together give 52.4 nm, 2% below $L$. Diffusion then adds 8% instead of 6%. The reduced size of $U_0/r$, the phase of $r$ and the return of $r$ towards one as $k$ shrinks each supply about a third of the excess.

## Beside a real silicon channel

The inputs are rough typical values for a room-temperature silicon inversion layer under a thin oxide. Real layers fill several subbands, including valleys with a larger average in-plane mass, about 0.32 electron masses. With every electron given that mass, the mobility held fixed and inertia as the sole correction, the length becomes 63 nm. This is an upper bound; if 20 to 35% of the electrons are assumed to be in those valleys, it is about 60 nm. The single corrections computed here thus span 48 to 63 nm. A doped body that responds to the signal, overlap capacitance between gate and source, and a frequency dependence of the mobility beyond the simple friction law are not included. For the body, a depletion charge of $1$ to $3\times10^{12}$ cm⁻² at about 1 V of band bending puts the neutral silicon 130 to 40 nm below the sheet. Treated as a conducting plane, it leaves the root near 48 nm. If it also stays at the ac potential of the source, the gate-to-channel amplitude levels off at the divider ratio $C_b/(C+C_b)\approx0.04$ to $0.12$, with $C_b$ the depletion capacitance per area, instead of decaying to zero. The other two effects are not estimated.

Contacts reduce the voltage that enters the channel. The current per width flowing from the channel into the source, along $-x$, is $-ik\sigma u=(1-i)\sigma u/L$, so the input impedance is $Z=L/[\sigma(1-i)]$. With $\sigma=155$ μS its size is 244 Ω·μm. A series access resistance of 100 Ω·μm, a rough value, leaves a fraction $|Z/(Z+R)|=0.76$ of the applied amplitude. With local gate control the decay length beyond the contact is unchanged, because $k$ is a property of the channel.

Breakdown and leakage are more distant limits. The channel charge produces an oxide field of 1.5 MV/cm, and a depletion charge of $1$ to $3\times10^{12}$ cm⁻² raises it to 2 to 3 MV/cm, still well below the rough 10 MV/cm of oxide breakdown. For a gate leakage of 1 A/cm² that grows on a voltage scale of 0.1 V, both rough, the leakage admittance is about $10^{-6}$ of the capacitive one. At 30 mV drive the peak drift velocity, $\mu|k|u_a=\sqrt2\,\mu u_a/L$, is $2.4\times10^6$ cm/s, about a quarter of the rough $v_{\rm sat}=10^7$ cm/s at which velocity saturates in silicon. How much this matters depends on the shape of the law $v=\mu E/[1+(\mu E/v_{\rm sat})^\beta]^{1/\beta}$: at this drive the effect is weaker for $\beta=2$ than for $\beta=1$, and it vanishes as the drive is reduced. The estimate is less secure near threshold, where $U_0$ is no longer large compared with $U_d$ or with the signal.
